**Question**

I am modelling Nd2Zr2O7 as a pyrochlore of dipole-octupole Kramers doublets with all-in-all-out order. Why does the transverse g-factor vanish, and why does one global rotation turn the exchange into an XYZ model? Which ratios of parameters control the ordered moment, the magnon gap and the response to a field? Can the Curie-Weiss temperature be positive although the order is all-in-all-out?

**Answer**

Yes, it can. The Curie-Weiss temperature measures the coupling of the dipoles, while the order follows the lowest eigenvalue of a matrix that also contains octupoles.

**Premises and conventions**

I take the ground doublet to be dipole-octupole, keep nearest-neighbour exchange, and treat order and field response classically with pseudospins of length 1/2. The local axis z_i is the threefold axis, pointing out of one of the two sets of tetrahedra. The local frames on a tetrahedron are carried into each other by half turns about the cube axes. All-in-all-out order then means equal pseudospins on all sites. Positive J raises the energy of parallel components.

**1. The doublet and its transverse field response**

In D3d the states of the doublet contain m = ±3/2, ±9/2, ±15/2, as far as J allows. For J = 9/2 the list ends at ±9/2. These m differ by multiples of 3, while Jx and Jy change m by 1. All their matrix elements in the doublet vanish, so g_perp = 0.

Choose the basis that diagonalises Jz, and let τ be the spin-1/2 operators in it. The threefold rotation multiplies both states by −1, so it leaves every τ component unchanged. A half turn C2′ about a perpendicular axis reverses Jz and squares to −1. With a suitable relative phase it acts as a half turn about the pseudospin y axis:

τx → −τx, τz → −τz, τy → τy.

So τx and τz transform like Jz, and τy is invariant under the point group. All three are odd under time reversal. The magnetic moment is g_z μB τz along z_i; τx and τy are octupolar. For J = 3/2, for example, the operator Jy³ projected on m = ±3/2 equals −(3/2)τy.

Time reversal allows only odd powers of the field to split the doublet, and the linear transverse term is zero. The splitting therefore starts at third order or later. A J = 3/2 model ion with energy −(Δ/2)Jz² − b Jx, where b = g_J μB B and Δ is the crystal-field gap, shows both regimes. Its 4×4 matrix separates into two 2×2 blocks, and the two lowest levels differ by

s = b − ½[√(Δ² + 2Δb + 4b²) − √(Δ² − 2Δb + 4b²)].

• b ≪ Δ: s ≈ 3b³/(2Δ²)
• b ≫ Δ: s ≈ b − Δ/2
• The leading terms meet at b = √(2/3) Δ.

**2. Exchange and the global angle**

The mirror plane containing a bond is, at each of its ends, inversion times a C2′. It reverses τx and τz and keeps τy, which forbids xy and yz couplings. The half turn that exchanges the two ends makes the xz coupling symmetric. The threefold rotations, which leave τ unchanged, make all bonds of a tetrahedron equal, and inversion at a site carries this to the next tetrahedron. Hence

H = Σ⟨ij⟩ [Jx τxτx + Jy τyτy + Jz τzτz + Jxz(τxτz + τzτx)],

where the first factor belongs to i and the second to j. The sign of Jxz can be reversed by turning every pseudospin by π about z, so take Jxz > 0.

Because the 2×2 matrix of x and z couplings is the same on every bond, one angle diagonalises it everywhere:

τX = cosθ τx + sinθ τz
τZ = cosθ τz − sinθ τx
cot 2θ = ρ = (Jx − Jz)/(2Jxz), 0 < θ < π/2

X, Z = ½(Jx + Jz) ± ½√[(Jx − Jz)² + 4Jxz²], Y = Jy.

The upper sign belongs to X, so Z is the lower eigenvalue.

**3. Dimensional analysis**

The energies are Jx, Jy, Jz, Jxz, h = g_z μB B, kBT and Δ. Seven energies give six ratios. The doublet model requires the other six to be small against Δ, which then drops out. The angle depends on ρ alone. At zero field and temperature, energies in units of |Z| depend on X/|Z| and Y/|Z|.

**4. Ordered moment against ρ**

For order along τZ the moment per ion is

μ = ½ g_z μB cosθ, with cos²θ = ½[1 + ρ/√(1 + ρ²)].

• ρ ≫ 1, dipolar order: cosθ ≈ 1 − 1/(8ρ²)
• |ρ| ≪ 1, mixed order: cosθ ≈ (1 + ρ/2)/√2
• ρ ≪ −1, mainly octupolar order: cosθ ≈ [1/(2|ρ|)] [1 − 3/(8ρ²)]

The crossovers lie at ρ = ±1, where |Jx − Jz| = 2Jxz and θ is π/8 or 3π/8. The arrangement remains all-in-all-out throughout, but its dipole moment shrinks.

**5. Stability and magnons**

The matrix that links each site of a tetrahedron to the other three has eigenvalue 3 for the uniform pattern and −1 for the rest. The classical energy per tetrahedron is thus at least half the smallest of 3X, 3Y, 3Z, −X, −Y, −Z. Uniform order along τZ reaches this bound if

Z < 0, Z ≤ Y, X ≤ 3|Z| and Y ≤ 3|Z|.

For small deviations, each pseudospin precesses in the exchange field of its six neighbours. If λ is an eigenvalue of the lattice's neighbour matrix,

E² = (3|Z| + λX/2)(3|Z| + λY/2).

The neighbour matrix plus 2 is a sum of one positive semidefinite term per tetrahedron. A primitive cell has four sites but two tetrahedra, so at least two of the four bands have λ = −2 at every wavevector. They are flat, at

E_f = √[(3|Z| − X)(3|Z| − Y)].

For positive X and Y this is the bottom of the spectrum, and the top is 3√[(|Z| + X)(|Z| + Y)], at λ = 6.

• X, Y ≪ |Z|: E_f ≈ 3|Z| − (X + Y)/2
• X → 3|Z| at fixed Y < 3|Z|: E_f falls as the square root of δ = 3|Z| − X
• For Y = 0, E_f has dropped to half its Ising value 3|Z| at X = 9|Z|/4, a convenient crossover mark.

**6. Temperature**

For exchange ≪ kBT ≪ Δ, the first-order correlation of neighbours is ⟨τzτz⟩ = −Jz/(16kBT). Their axes satisfy z_i·z_j = −1/3, and each site has six neighbours. The doublet susceptibility per ion, defined as moment over B, is

χ = (g_z μB)²/(12kBT) × [1 + Jz/(2kBT)].

Hence the Curie-Weiss temperature is Θ = Jz/(2kB), with Jz = Z cos²θ + X sin²θ. For X > 0 it changes sign at tan²θ = |Z|/X. Beyond that angle Θ is positive although Z < 0 drives the order.

In mean-field theory the order sets in at kBT_N = 3|Z|/2. With t = T/T_N, the relative order parameter obeys p = tanh(p/t).

• t ≪ 1: p ≈ 1 − 2exp(−2/t)
• t → 1 from below: p ≈ √[3(1 − t)]
• The two forms meet at t = 0.754.

**7. Magnetic field along [001]**

The local field energies are ±h/√3, two of each sign on a tetrahedron. They couple to τz = cosθ τZ + sinθ τX. In weak field the τZ part cancels at first order, and the τX part tilts the pseudospins against the stiffness δ. In strong field every pseudospin follows ±z, with a tilt √3 Jxz/h left by the exchange.

• Weak field: moment per ion = g_z μB h sin²θ/(6δ)
• Strong field: moment per ion = [g_z μB/(2√3)] [1 − 3Jxz²/(2h²)]
• The leading terms meet at h* = √3 δ/sin²θ.

This junction is a scale, not a transition field. It runs to infinity as θ → 0 at fixed δ. In that Ising limit the energies per site of the two arrangements, −3|Jz|/4 and |Jz|/4 − h/(2√3), cross at h = 2√3 |Jz|.

**8. Numbers for a model of Nd2Zr2O7**

The following parameters are assumed, so the results belong to the model and not to the material: Jx = 0.01 meV, Jy = 0.01 meV, Jz = 0.04 meV, Jxz = 0.07 meV, g_z = 4.5 and Δ = 20 meV. For Nd³⁺, Hund's rules give L = 6, S = 3/2, J = 9/2. The Landé formula, with spin g-factor 2, gives g_J = 8/11. The largest g_z within this multiplet is 9g_J = 6.55, above the assumed value.

Angle and moment:
• ρ = −0.214, inside the mixed regime
• θ = 51.0 degrees
• μ = 1.41 μB per ion, against 2.25 μB for θ = 0

Rotated couplings and magnons:
• X = 0.0966 meV, Y = 0.01 meV, Z = −0.0466 meV
• X/|Z| = 2.07, below the stability limit 3
• flat modes at E_f = 0.0749 meV, top of the spectrum at 0.270 meV

Temperature:
• T_N = 0.811 K in mean-field theory
• Θ = +0.232 K, positive together with all-in-all-out order

Field:
• h* corresponds to B = 0.475 T along [001].
• At 5 T along z_i, the Zeeman splitting g_z μB B is 1.30 meV.
• At the same field across the axis, the J = 3/2 model ion with g_J = 8/11 and the assumed Δ splits by 3.50 × 10⁻⁵ meV.
• The transverse crossover of that model ion lies at 388 T.

The model thus answers your last question explicitly: its dipole coupling Jz is positive, yet Jxz pushes the eigenvalue Z below zero, and Z selects the all-in-all-out state.